# Limiting oxide thickness when linear-parabolic growth competes with evaporation

**Question**

I am adding evaporation to the linear-parabolic model of thermal oxidation. The oxide evaporates from its outer face at a constant velocity $v$, so I wrote

$$\frac{dx}{dt}=\frac{B}{A+2x}-v .$$

The exercise asks me to show that a positive limiting thickness $B/(2v)-A/2$ exists only when $v<B/A$. Setting the rate to zero gives me the formula, but three things are unclear. Why should the film actually go to that thickness? What does the film do when the formula gives zero or a negative number? And is the threshold real, or does it come from the approximations behind the growth law? I would also like to see numbers for silicon in steam, where the oxide does evaporate.

**Answer**

Your equation is right under conditions that are worth stating, because the last part of your question depends on them.

**Where the rate comes from**

Let $C^*$ be the concentration of dissolved oxidant at the outer face, held at its solubility, and $C_i$ the concentration at the silicon. Let $D$ be the oxidant diffusivity, $k$ the first-order reaction constant, and $N$ the number of oxidant molecules needed to make unit volume of oxide. All are constant, and the film is flat. If diffusion adjusts quickly compared with the growth, the flux through the film equals the flux consumed at the silicon:

$$\frac{D(C^*-C_i)}{x}=kC_i\quad\Rightarrow\quad C_i=\frac{C^*}{1+kx/D}.$$

The oxide forms at the velocity $kC_i/N$. Multiplying numerator and denominator by $2D/k$ gives

$$\frac{kC_i}{N}=\frac{kC^*/N}{1+kx/D}=\frac{2DC^*/N}{2D/k+2x}=\frac{B}{A+2x},$$

with $B=2DC^*/N$ and $A=2D/k$. Evaporation removes thickness at the velocity $v$, which gives your equation.

**Existence of the limit**

The formation velocity is $B/A$ at $x=0$. It falls strictly as $x$ grows and tends to zero for a thick film. At positive $x$ it therefore takes each value between $0$ and $B/A$ once, and no other value. A positive stationary thickness thus exists if and only if $0<v<B/A$, and it is unique. Its value follows from

$$A+2x_L=\frac Bv\quad\Rightarrow\quad x_L=\frac{B}{2v}-\frac A2 .$$

The physical reason is that a bare surface oxidizes fastest. If evaporation outruns even that rate, no thickness can balance it. At $v=0$ there is no limit either, since the formation velocity never reaches zero.

**Why the film goes there**

Put the rate over a common denominator and use $2vx_L=B-vA$:

$$\frac{dx}{dt}=\frac{B-vA-2vx}{A+2x}=\frac{2v(x_L-x)}{A+2x}.$$

For $x_L>0$, a thinner film grows and a thicker one shrinks, so the limit is stable. Close to it, write $x=x_L+\delta$ and replace the denominator by $A+2x_L=B/v$:

$$\frac{d\delta}{dt}=-\frac{2v^2}{B}\,\delta,\qquad \tau=\frac{B}{2v^2}.$$

At fixed $B$ and $v$, the relaxation time $\tau$ does not depend on $A$.

For the whole history, separate the variables. Since $A+2x=B/v-2(x_L-x)$,

$$dt=\frac{A+2x}{2v(x_L-x)}\,dx=\left[\frac{B}{2v^2}\,\frac{1}{x_L-x}-\frac1v\right]dx .$$

Integrating from the initial thickness $x_0\neq x_L$ gives

$$t=\frac{B}{2v^2}\ln\frac{x_L-x_0}{x_L-x}-\frac{x-x_0}{v}. \tag{1}$$

The logarithm diverges as $x\to x_L$, so the film approaches the limit without reaching it in finite time, and it never crosses to the other side.

Equation (1) must return the ordinary law when evaporation stops. Take $x_0=0$ and set $y=x/x_L=2vx/(B-vA)$. For small $v$,

$$y=\frac{2vx}{B}\left(1+\frac{vA}{B}+\dots\right),\qquad -\ln(1-y)=y+\frac{y^2}{2}+\dots$$

Multiplying the logarithm by $B/(2v^2)$ gives

$$t=\left(\frac xv+\frac{Ax}{B}+\frac{x^2}{B}\right)-\frac xv+O(v)\;\longrightarrow\;\frac{x^2+Ax}{B}.$$

The terms in $1/v$ cancel, leaving $x^2+Ax=Bt$.

**At and above the threshold**

The integration did not assume $x_L>0$, so (1) covers the other cases while $x>0$.

At $v=B/A$ we have $x_L=0$ and $B/(2v^2)=A^2/(2B)$, so

$$t=\frac{A^2}{2B}\ln\frac{x_0}{x}+\frac{A}{B}(x_0-x).$$

The film thins towards zero, finally as $e^{-2Bt/A^2}$, but in this continuum model it does not vanish in finite time.

For $v>B/A$, $x_L$ is negative. It is not a thickness, but it still enters the time at which the film disappears. Setting $x=0$ in (1),

$$t_0=\frac{B}{2v^2}\ln\left(1+\frac{x_0}{|x_L|}\right)+\frac{x_0}{v}.$$

After $t_0$ your equation would drive $x$ below zero, so it has to be replaced by $x=0$. From then on $v$ is a removal capacity that is not fully used: oxide forms at $B/A$ and is removed at $B/A$, not at $v$.

**Does the threshold depend on the approximations?**

With the constants and boundary conditions assumed above, the growth law neglects one steady effect. At the limit, new oxide forms at the silicon and moves outward at $v$, carrying dissolved oxidant with it. Work in the frame where both faces are at rest, with $z$ measured inward from the outer face and $L$ the stationary thickness. The net inward flux must supply the reaction, which makes oxide at velocity $v$:

$$-D\frac{dC}{dz}-vC=Nv .$$

Hence $D\,d(C+N)/dz=-v(C+N)$, and with $C(0)=C^*$,

$$C+N=(C^*+N)\,e^{-vz/D}.$$

At $z=L$ the reaction requires $kC_i=Nv$, so $C_i+N=N(1+v/k)$. Solving for $L$,

$$L=\frac Dv\ln\frac{1+C^*/N}{1+v/k}.$$

This is positive if and only if $v<kC^*/N$. Since $B/A=(2DC^*/N)/(2D/k)=kC^*/N$, the threshold is unchanged, whatever the solubility. The reason is that a film of vanishing thickness offers no resistance to transport, so only the reaction at full concentration matters there. The value of the threshold does rely on $k$ staying constant down to the thinnest films. If very thin films grow at a different rate, the $B/A$ fitted to thicker films need not be the true critical velocity. For $C^*/N\ll1$ and $v<B/A$, both additions to 1 are small, and

$$L\approx\frac Dv\left(\frac{C^*}{N}-\frac vk\right)=\frac{B}{2v}-\frac A2 .$$

**Numbers for silicon in steam**

In steam near 1000 °C (1273 K), silica evaporates through $\mathrm{SiO_2+2H_2O\to Si(OH)_4}$. I take rough values for flowing steam: $A=200$ nm, $B=3\times10^5$ nm²/h and $v=20$ nm/h. The last is the least transferable, because it depends on the flow and on the shape of the sample. Then

$$\frac BA=1500\ \text{nm/h},\qquad x_L=7500-100=7400\ \text{nm}=7.4\ \mu\text{m},$$

$$\tau=\frac{3\times10^5}{2\times20^2}=375\ \text{h}.$$

Here $v$ is about 1.3 % of the critical velocity, so the limit exists with a wide margin and is nearly $B/(2v)$. Starting from bare silicon, (1) gives for half the limit

$$t=375\ln2-\frac{3700}{20}\approx75\ \text{h}.$$

In the same way, 90 % takes about 530 h and 99 % about 1360 h.

At 100 h, solving (1) numerically for $x$ gives 4130 nm. Without evaporation, $x^2+Ax=Bt$ gives 5380 nm. The difference is about 1250 nm, although 2000 nm of oxide has evaporated. The thinner film lets oxidant through faster, and the extra growth replaces part of the loss.

To see the other regimes, keep $A$ and $B$ and let a hypothetical faster removal act on a 500 nm film. These velocities do not represent evaporation in steam. At $v=2000$ nm/h the formula gives $x_L=75-100=-25$ nm, and

$$t_0=0.0375\ln(21)+0.25\approx0.364\ \text{h}\approx22\ \text{min}.$$

At exactly $v=1500$ nm/h the film reaches 5 nm after 0.64 h. Its late decay time is $A^2/(2B)=0.067$ h.

**How far to trust the 7.4 µm**

Of the effects I estimate here, the largest is that $v$ is not uniform. Along a flat plate under a laminar boundary layer, the local $v$ varies as $s^{-1/2}$, where $s$ is the distance from the leading edge divided by the plate length. With a mean of 20 nm/h, $v=10\,s^{-1/2}$ nm/h. The limit is then 7.4 µm at a quarter of the length but 14.9 µm at the far end, and the far end relaxes four times more slowly, since $\tau\propto1/v^2$.

Small changes in the operating conditions matter less:

- **Steam pressure.** Suppose the steam is diluted with an inert gas, and take 10 % more steam at fixed temperature, total pressure and flow. With $B\propto p$ (dissolved water proportional to pressure), $v\propto p^2$ (two water molecules per $\mathrm{Si(OH)_4}$) and $A$ unchanged, the limit falls by about 9 %.
- **Temperature.** With rough activation energies of 0.8 eV for $B$, 2 eV for $B/A$ and 0.6 eV for $v$, a rise of 10 K increases the limit by about 2 %.

Two approximations in the growth law, neglecting the outward transport of oxidant and treating diffusion as immediate, matter far less. Roughly $3\times10^{19}$ dissolved water molecules per cm³, against $2.2\times10^{22}$ $\mathrm{SiO_2}$ units per cm³ that need two molecules each, give $C^*/N\approx7\times10^{-4}$. The outward transport of oxidant then lowers the limit by about 0.035 %. The same ratio gives $D=BN/(2C^*)\approx2.2\times10^8$ nm²/h, so the diffusion time $x_L^2/D$ is about 0.25 h, against a relaxation time of 375 h.

A constant film does not mean that the silicon is protected. Silicon has roughly $5\times10^{22}$ atoms per cm³, so each nanometre of oxide uses $2.2/5=0.44$ nm of silicon. At the limit the silicon still recedes at $0.44\times20=8.8$ nm/h, and about 15 µm is gone by the time the film reaches 99 % of its limit. This is the loss from one oxidizing face. The sample must be thicker than that, or than twice that if both faces oxidize, for the film to come this close to its limit. The estimate also assumes that the film neither crystallizes nor cracks during such a long exposure. Either would change the transport through it, and I have not estimated by how much.

Numerical values quoted here were computed with a short program.
